# Dimer search for an oxide-defect saddle with a certified Hessian index

## Result

Let $V(x)$ be the potential energy of $n$ atomic coordinates, $g=\nabla V$ its gradient, $F=-g$ the force and $H$ the Hessian, with eigenvalues $\lambda_1<\lambda_2\le\dots\le\lambda_n$ and orthonormal eigenvectors $v_i$. Let $N$ be the unit vector along the lowest mode, $N=\pm v_1$. The flow

$$\frac{dx}{dt}=F^\dagger=F-2(F\cdot N)N \tag{1}$$

rests where $F=0$ and nowhere else. If no $\lambda_i$ vanishes at a rest point, that point attracts nearby trajectories exponentially if and only if $H$ has exactly one negative eigenvalue there. The product geometry does not enter.

This is a local statement, and a search can still fail. Where $\lambda_1=\lambda_2$ the axis $N$ is undefined, and such a point can trap the flow at nonzero force. For $V=x+\tfrac12(x^2+y^2)+\tfrac12(x^3+xy^2)$ the Hessian is $(1+2x)I+\begin{pmatrix}x&y\\y&-x\end{pmatrix}$, so near the origin $F\approx(-1,0)$ and $F^\dagger\approx-(x,y)/r$ with $r=\sqrt{x^2+y^2}$, which points inwards although $|F|\approx1$. Nor do a small force and a negative curvature along $N$ prove the index of the final point, because they say nothing about $\lambda_2$. The proof is a count over the full Hessian:

$$\min_i|\tilde\lambda_i|>\varepsilon_{\rm trunc}+\varepsilon_{\rm noise}+\varepsilon_{\rm pos}, \tag{2}$$

with exactly one negative $\tilde\lambda_i$. Here $\tilde\lambda_i$ are the eigenvalues of the finite-difference Hessian, and the right side allows for its truncation error, the force noise and the residual distance to the true stationary point.

Two assumptions hold throughout. $V$ is smooth along the path, so a first-principles calculation must stay on one electronic state, with fixed charge and spin, while forces are differenced. Rigid motions have been removed: a periodic cell has three translations with $Ht=0$, and both $N$ and the count must be restricted to their orthogonal complement. The example below is tethered to a lattice and has no such modes.

## Why the flow selects index one

The matrix $R=I-2NN^T$ is a reflection. Since $N^TN=1$,

$$R^2=I-4NN^T+4N(N^TN)N^T=I .$$

So $R$ is invertible, and $F^\dagger=RF$ vanishes only if $F$ does. This holds for any unit $N$: an imperfect dimer axis can slow or misdirect a search, but it does not displace the stationary point.

Near a stationary point $x_*$ write $x=x_*+\delta$. Then $F=-H\delta+O(\delta^2)$. Because $\lambda_1$ is simple, $N$ varies smoothly and changes by $O(\delta)$. This change multiplies a force that is itself $O(\delta)$, so it enters at second order. To first order

$$\dot\delta=-(I-2v_1v_1^T)H\delta .$$

For $\delta=\sum_i c_iv_i$ this separates into

$$\dot c_1=\lambda_1c_1,\qquad \dot c_i=-\lambda_ic_i\quad(i\ge2). \tag{3}$$

All components decay exactly when $\lambda_1<0$ and $\lambda_2>0$, which is index one. At a minimum the first component grows, so the flow climbs out along the softest mode. At an index-two point the second grows at the rate $-\lambda_2>0$.

## Lowest mode from forces

Place two images at $x\pm\Delta N$. Taylor expansion of their gradients gives

$$g(x\pm\Delta N)=g\pm\Delta HN+\tfrac{\Delta^2}{2}T_3\pm\tfrac{\Delta^3}{6}T_4+\dots,$$

where $T_3$ and $T_4$ are the second and third directional derivatives of $g$ along $N$. In the difference the even terms cancel:

$$\frac{g(x+\Delta N)-g(x-\Delta N)}{2\Delta}=HN+\frac{\Delta^2}{6}T_4+O(\Delta^4). \tag{4}$$

The dimer curvature is $C=N\cdot HN$. Its gradient with respect to $N$ is $2HN$. Removing the component along $N$, which would change the length of $N$, leaves $2\rho$ with

$$\rho=HN-CN,\qquad N\cdot\rho=C-C=0 .$$

Choose $\Theta=-\rho/|\rho|$ and evaluate $H\Theta$ in the same way. In the plane of $N$ and $\Theta$ the Hessian is

$$\begin{pmatrix}C&b\\b&d\end{pmatrix},\qquad b=\Theta\cdot HN=\Theta\cdot(\rho+CN)=-|\rho|,\quad d=\Theta\cdot H\Theta .$$

Its lower eigenvalue is

$$\mu=\frac{C+d}{2}-\sqrt{\Big(\frac{C-d}{2}\Big)^2+b^2}.$$

For $b\ne0$ the root exceeds $|C-d|/2\ge(d-C)/2$, hence $\mu<C$: each turn lowers the curvature until $\rho=0$. If the lower eigenvector is $(c,s)$, the new axis is $cN+s\Theta$, and linearity gives its image $cHN+sH\Theta$ without further force calls.

Every eigenvector satisfies $\rho=0$. At $v_k$ with $k>1$, however, a small admixture $\epsilon v_1$ changes $C$ by $\epsilon^2(\lambda_1-\lambda_k)<0$, so the stationary axis is unstable and a generic start leaves it. A start with $N\cdot v_1=0$ is different: then $v_1\cdot\rho=(\lambda_1-C)\,v_1\cdot N=0$, and exact arithmetic never introduces the missing mode. Symmetric structures therefore need a random axis without symmetry.

## Pseudocode

```
relax the reactant x0
x = x0 + small random kick;  N = random unit vector
repeat
    g  = gradient(x)
    HN = [gradient(x+D*N) - gradient(x-D*N)]/(2D)
    repeat up to m turns            # more at the first x
        C = N.HN;  rho = HN - C*N
        if |rho| is small: leave the turns
        Theta = -rho/|rho|
        HT = difference of gradients along Theta
        (c,s) = lower eigenvector of the 2x2 matrix
        N, HN = c*N + s*Theta, c*HN + s*HT
    C = N.HN
    if |g| < tolerance and C < 0: certify x and stop
    if V(x) > ceiling: reject this start
    x = x - a*[g - 2(g.N)N], with capped step length
certify: full Hessian at h and 2h, error budget, count
if certified: displace by +N and -N, relax both ends
```

The two relaxations test whether the saddle belongs to the chosen reactant, and they reveal the product. Kicks are used in pairs of opposite sign, because by (3) the sign of the component along $v_1$ decides which way the climb begins.

## Stability and cost of the translation

With a fixed step $a$, equation (3) becomes

$$c_1\to(1+a\lambda_1)c_1=(1-a|\lambda_1|)c_1,\qquad c_i\to(1-a\lambda_i)c_i$$

near an index-one saddle. The asymptotic error factor per step is therefore

$$q=\max_i\big|1-a|\lambda_i|\big|, \tag{5}$$

and stability requires $a<2/\max_i|\lambda_i|$. The stiffest bond limits the step, and the softest mode then sets the number of steps, unless $a$ is so close to the limit that the stiffest mode decays more slowly.

One position costs one central gradient, two for $HN$ and two per turn. The full Hessian costs $2n$ gradients, and the second one at $2h$ another $2n$.

## Certifying the count

**From matrix error to signs.** Let the computed matrix be $\tilde H=H+E$, with $\|E\|$ the largest stretching factor of $E$. For every unit $u$, $u\cdot\tilde Hu$ differs from $u\cdot Hu$ by at most $\|E\|$. The $i$-th eigenvalue is the minimum, over $i$-dimensional subspaces, of the maximum of this quadratic form, so it too moves by at most $\|E\|$. If $|\tilde\lambda_i|>\|E\|$ for all $i$, no sign can differ between $\tilde H$ and $H$.

**Truncation.** Central differences with displacement $h$ give $H_h=H+h^2K+O(h^4)$, hence $H_{2h}-H_h=3h^2K$ to leading order, and

$$\varepsilon_{\rm trunc}=\tfrac13\|H_{2h}-H_h\| .$$

**Noise.** Let each force component carry independent noise of standard deviation $\sigma$. An element of the difference matrix has error $(\eta_1-\eta_2)/2h$, with variance $s^2=\sigma^2/2h^2$. Symmetrization leaves $s^2$ on the diagonal and gives $(s^2+s^2)/4=s^2/2$ off it. The mean squared Frobenius norm is

$$ns^2+n(n-1)\frac{s^2}{2}=\frac{n(n+1)\sigma^2}{4h^2}. \tag{6}$$

The Frobenius norm is not smaller than $\|E\|$. I take $\varepsilon_{\rm noise}$ as three times the root of (6), which is a statistical allowance and not a strict bound. It grows as $1/h$, whereas truncation grows as $h^2$.

**Residual force.** The search stops at $x_0$ with $g(x_0)\ne0$. Let $H_0=H(x_0)$, $\|H_0^{-1}\|\le\beta$, $\eta=|H_0^{-1}g(x_0)|$, and let $L$ be a Lipschitz constant of $H$ in the ball $|x-x_0|\le2\eta$. A fixed point of $T(x)=x-H_0^{-1}g(x)$ is a stationary point of $V$. Its derivative is $H_0^{-1}(H_0-H(x))$, of norm at most $\beta L|x-x_0|$. Integrating along the line from $x_0$,

$$|T(x)-x_0|\le\eta+\tfrac12\beta L(2\eta)^2=\eta(1+2\beta L\eta).$$

If $\beta L\eta<\tfrac12$, this is less than $2\eta$, so $T$ maps the ball into itself. It also contracts distances by at least the factor $2\beta L\eta<1$. Hence exactly one stationary point lies in the ball, and the Hessian there differs from $H_0$ by at most $\varepsilon_{\rm pos}=2L\eta$.

For $L$, difference the Hessian along each coordinate to obtain $T_i=\partial H/\partial x_i$. For a unit direction $u$ the Cauchy–Schwarz inequality gives $\|\sum_iu_iT_i\|\le(\sum_i\|T_i\|^2)^{1/2}$. This bounds the derivative at $x_0$; using it throughout the small ball is an approximation. It needs $2n$ further Hessians, or $4n^2$ gradients, which is costly from first principles. A tighter force tolerance reduces $\varepsilon_{\rm pos}$ in proportion, so that a cruder $L$ will do, but only until the noise in the gradient sets a floor (see the example).

**Partial Hessians and masses.** If a block of $H$ over the unfrozen atoms is negative on some subspace, so is $H$ on the same displacements padded with zeros. A block can therefore miss negative modes but cannot invent them, and one negative mode in a block does not prove index one. Mass weighting is harmless: $y\cdot M^{-1/2}HM^{-1/2}y=x\cdot Hx$ with $x=M^{-1/2}y$, an invertible map that preserves the dimension of the negative subspace.

## Example: puckering at an oxygen vacancy in SiO2

A silicon atom next to the vacancy is bonded to three oxygens. It can pass through their plane and attach to an oxygen behind it. The model has six mobile atoms, $n=18$, and

$$V=\sum_{j=1}^{5}D_j\big[(1-e^{-\alpha_j(r_j-b_j)})^2-1\big]+\tfrac12\sum_{j=1}^{5}k_j|x_j-s_j|^2 .$$

The Morse terms join the moving silicon to three ring oxygens, the back oxygen and the opposite silicon. The springs tie these five neighbours to slightly irregular lattice sites $s_j$. The mean ring radius is 0.150 nm and the Si–Si depth 0.6 eV. The parameters are round and roughly typical. This surface replaces the first-principles force call, so its energies are those of a model.

**Search.** Twelve starts, six kicks with both signs, gave five converged runs and seven that passed the ceiling of 1.5 eV. All five were certified, and they found the same saddle. With five successes in six pairs, at least one pair failed for both signs, so opposite kicks do not guarantee a success. The selected run used 202 positions and 1234 force calls. Three calls per position make 606, and the other 628 paid for 314 turns.

The silicon height is 0.0616 nm in the reactant and 0.0006 nm at the saddle. Relaxing from both sides of the saddle returned the reactant and a product at $-0.0582$ nm, which the search had not been given. The barrier is 0.396 eV and the product lies 0.022 eV above the reactant, so the reverse barrier is 0.374 eV.

A separate calculation fixed the silicon height $z$, relaxed the other coordinates $y$ from the reactant and maximized the relaxed energy $E(z)$. Since $\partial V/\partial y=0$ on that path, $dE/dz=\partial V/\partial z$, and the maximum is a stationary point of $V$. It gave the same barrier, 0.39626 eV. Such a scan needs a good coordinate in advance; the dimer does not.

**Convergence.** The lowest saddle eigenvalues are $-448$ and $1494$ eV/nm², and the highest is 13471 eV/nm². For $a=10^{-4}$ nm²/eV the soft mode gives $1-0.0448=0.9552$ and the stiffest $1-1.347=-0.347$. Equation (5) thus predicts 0.9552, as observed over the last ten steps. A tenfold force reduction takes $\ln10/0.0458\approx50$ steps, and the stability limit is $a=1.48\times10^{-4}$ nm²/eV.

**Certificate.** With $h=10^{-3}$ nm and $\sigma=2\times10^{-3}$ eV/nm, the allowances in eV/nm² are

$$4.0+55.5+52.8=112.3<447.7=\min_i|\tilde\lambda_i| .$$

One $\tilde\lambda_i$ is negative, so the index is one, subject to the statistical noise allowance and the local $L$. The inverse bound is $\beta=1/(447.7-4.0-55.5)=1/388$ nm²/eV. With $L=1.21\times10^6$ eV/nm³ and $\eta=2.17\times10^{-5}$ nm, $\beta L\eta=0.068$. The true stationary point lay $2.17\times10^{-5}$ nm away, inside the guaranteed $2\eta$. The noise-free Hessian differed from the analytic one at the refined saddle by 4.3 eV/nm².

Two refinements matter with real forces. First, $\eta$ was computed with $\tilde H$; passing to $H_0$ can enlarge it by at most $447.7/388.2=1.15$ within the allowances, which raises the budget to about 120 eV/nm². Secondly, the search forces were noise-free. Noise in the final gradient has rms length $\sigma\sqrt{18}=0.0085$ eV/nm, close to the final force of 0.0097 eV/nm. Allowing three times this length adds $2L\beta(0.0255)\approx159$ eV/nm². The total of about 280 eV/nm² still certifies the sign, and $\beta L\eta$ rises to about 0.28. The value $\varepsilon_{\rm trunc}=4.0$ also came from noise-free forces; with noise, $H_{2h}-H_h$ is itself uncertain, which shifts this term by a few eV/nm² at most and does not affect the sign.

**Displacement too small.** Equation (6) predicts a noise rms of 18.49 eV/nm²; 200 simulated Hessians gave 18.50, and none had a wrong count. At $h=2\times10^{-6}$ nm the noise is 500 times larger, and 99.5% of the counts were wrong. Minimizing $4.0u^2+55.5/u$ with $u=h/(10^{-3}\,\text{nm})$ gives $u^3=55.5/8.0$, or $h\approx1.9\times10^{-3}$ nm, as the displacement with the smallest allowance. Because the allowance overstates the noise part of $\|E\|$ several times, the actual matrix error is least at a smaller displacement, close to $10^{-3}$ nm.

**A false success.** Join two non-interacting vacancies, the second with all its energies scaled by 0.9, and put both at their saddles. The force vanishes and the dimer curvature is $-447.6$ eV/nm², so both dimer criteria pass. The full Hessian has two negative eigenvalues, $-448.0$ and $-403.2$ eV/nm²; the block of the first vacancy has one. The largest flow rates, obtained by differencing $F^\dagger$, are $+668$ at the reactant, $-448$ at the single saddle and $+403$ eV/nm² at the double one, as (3) requires. After a small displacement along the second mode the search moved 0.062 nm and ended at index one. That distance is close to the silicon's travel from saddle to well, which is consistent with the second vacancy relaxing.

Freezing the wrong atom also misleads. With the moving silicon frozen, the single saddle shows no negative mode. With that silicon alone free, the lowest eigenvalue is $-432$ instead of $-448$ eV/nm².

## What the barrier leaves out

For a parabolic barrier with imaginary-mode quantum $\hbar\omega$, let $\epsilon$ be the energy from the top in units of $\hbar\omega$ and $\xi=\hbar\omega/k_BT$. The transmission is $1/(1+e^{-2\pi\epsilon})$. Its thermal average relative to classical passage, with $y=e^{2\pi\epsilon}$, is

$$\kappa=\xi\int_{-\infty}^{\infty}\frac{e^{-\xi\epsilon}\,d\epsilon}{1+e^{-2\pi\epsilon}}=\frac{\xi}{2\pi}\int_0^\infty\frac{y^{-\xi/2\pi}}{1+y}\,dy=\frac{\xi/2}{\sin(\xi/2)},$$

where the last step uses $\int_0^\infty y^{p-1}/(1+y)\,dy=\pi/\sin\pi p$ with $p=1-\xi/2\pi$. At 400 K, $\xi=25.85/34.47=0.75$ and $\kappa=1.02$. The integral diverges at $\xi=2\pi$, or 48 K, where the parabolic treatment fails. Zero-point energy adds 0.004 eV to the barrier of the model. That shift is not the whole vibrational correction at 400 K. Relative to the classical harmonic rate, the factor is the product of $\sinh(u_i/2)/(u_i/2)$, with $u_i=\hbar\omega_i/k_BT$, over the reactant modes divided by the same product over the real saddle modes; here it is about 0.73, equivalent to 0.011 eV. These quantum corrections are small beside the barrier shifts considered next, though not negligible for an accurate rate.

The larger errors are structural and electronic. A Si–O bond of roughly 0.16 nm in a tetrahedral unit projects to a ring radius near 0.15 nm, so the model's ring is typical, but amorphous oxide has a spread of rings. With the other parameters fixed, radii of 0.148 and 0.152 nm shift the barrier by $+0.14$ and $-0.12$ eV. Tethers 20% softer shift it by $-0.05$ eV. The 0.6 eV Si–Si depth represents a weak bond at a positively charged vacancy. Devices break the assumption of fixed charge, since the defect can capture an electron. Doubling the depth as a proxy raises the barrier by 0.21 eV, to 0.61 eV, and multiplies the Boltzmann factor at 400 K by $e^{-0.213/0.03447}\approx0.002$. A full Si–Si bond, roughly 2 eV, is deeper still, so this shift is not an upper limit.

An oxide field $\mathcal E$ along $z$ adds $-\mathcal E\mu$ to $V$, where $\mu=\sum_iZ_iz_i$ with rough effective charges $Z_i$. At a stationary point the first-order energy change is the explicit one, because the gradient multiplying the displacement vanishes. The barrier shift is thus $-\mathcal E(\mu_{\rm saddle}-\mu_{\rm reactant})$, or $+0.093$ eV at 5 MV/cm pointing from the ring towards the opposite silicon. Re-converging both states gives $+0.097$ eV, and $-0.089$ eV for the reversed field; half their difference is the first-order value. The charges used, $+3$ on Si and $-1.5$ on O, sum to zero and do not place the net charge of the defect; one further $e$ on the moving silicon, which travels 0.061 nm, would add 0.03 eV. The Hessian certificate settles the index on the chosen surface. It does not reduce these uncertainties in the surface itself. The numerical output follows.

## Table of computed values

```
Ring radius 0.150 nm; Si-Si depth 0.6 eV
Dimer half length 1e-03 nm; step 1e-04 nm^2/eV
Force tolerance 0.010 eV/nm; energy ceiling 1.5 eV
Searches: 12; converged 5
Stopped at ceiling 7; unfinished 0
Certified runs 5; distinct saddles 1
Selected run: 202 positions, 1234 force calls
Final force 0.00973 eV/nm
Dimer curvature -447.6 eV/nm^2
Contraction predicted 0.9552, observed 0.9552
Si height reactant 0.0616 nm, saddle 0.0006 nm
Si height product -0.0582 nm
Barrier 0.39626 eV; constrained scan 0.39626 eV
Product minus reactant energy 0.02180 eV
Lowest saddle eigenvalues [-448.  1493.9 1527.8 1985.6] eV/nm^2
Highest saddle eigenvalue 13471.1 eV/nm^2
Lowest reactant eigenvalues [ 668. 1411.] eV/nm^2
Lowest force-only eigenvalues [-447.7 1493.9] eV/nm^2
Hessian displacement 1e-03 nm; force noise 2e-03 eV/nm
Truncation allowance 4.03 eV/nm^2
Noise allowance 55.48 eV/nm^2
Position allowance 52.76 eV/nm^2
Total budget 112.27 eV/nm^2; actual error 4.34 eV/nm^2
Local Lipschitz estimate 1.213e+06 eV/nm^3
Newton step eta 2.174e-05 nm; true distance 2.173e-05 nm
Kantorovich number 0.0680 (limit 0.5)
Noise rms, sampled 18.50, formula 18.49 eV/nm^2
Wrong counts: 0.000 at 1e-03 nm
Wrong counts: 0.995 at 2e-06 nm
Negative modes with moving Si frozen: 0
Lowest Si-only eigenvalue -431.6 eV/nm^2
Two-vacancy lowest eigenvalues [-448.  -403.2 1344.5] eV/nm^2
Two-vacancy dimer curvature -447.6 eV/nm^2
Escape distance 0.0621 nm; final index 1
Largest flow rates, index 0, 1, 2: [ 668.  -448.   403.2] eV/nm^2
Imaginary-mode quantum 25.85 meV
Temperature 400 K; thermal energy 0.03447 eV
Tunnelling factor 1.0238; crossover 47.7 K
Zero-point barrier shift +0.0042 eV
Ring radius 0.148 nm: barrier shift +0.1371 eV
Ring radius 0.152 nm: barrier shift -0.1162 eV
Tethers 20% softer: barrier shift -0.0486 eV
Si-Si depth 1.2 eV: barrier shift +0.2130 eV
Field 5 MV/cm along +z: barrier shift +0.0967 eV
Field 5 MV/cm along -z: barrier shift -0.0886 eV
First-order field shift along +z +0.0927 eV
Largest shift +0.2130 eV; rate factor 2.072e-03
```
